**1. A level that is carried past a Fermi sea**

A thin well lies between two barriers, with a three-dimensional electron gas on each side. Motion along z, across the layers, is quantized in the well; motion in the plane is free. A bias V lowers the well level relative to the emitter. The level first meets the top of the emitter's Fermi sea, passes through it, and finally drops below the bottom of the emitter band. How does the current depend on V during this passage, and when is its peak a triangle?

Assume ballistic motion, perfect layers that conserve the transverse wavevector, one effective mass m throughout, and spin degeneracy 2. Energies are measured from the emitter band bottom. The potential is 0 in the emitter, −eV/2 in the well and −eV in the collector, with e > 0 and V ≥ 0. The charge in the well is neglected until Section 7. J denotes the magnitude of the electric current density, so no electron sign appears.

Because m is uniform, the transverse energy E_t = ħ²k_t²/2m is the same in every layer. It drops out of the wave equation along z, and the transmission probability T depends on the longitudinal energy E alone. To keep T for transmission, write θ for the thermal energy, Boltzmann's constant times temperature.

**2. The supply function**

An emitter state with k_z > 0 brings the flux v_z = ħk_z/m per unit volume of normalization. The emitter contribution is therefore

J_L = 2e ∫_{k_z>0} d³k/(2π)³ v_z T(E) f(E + E_t − μ),  (1)

where f(x) = 1/(1 + e^{x/θ}) and μ is the emitter chemical potential. Since E = ħ²k_z²/2m,

v_z dk_z = (ħk_z/m) dk_z = dE/ħ.  (2)

The velocity thus cancels the one-dimensional density of states. The same holds in the collector, whose chemical potential is μ − eV. The transmission is also the same in both directions: in the unitary 2×2 scattering matrix, the first row and the first column each have squared moduli summing to one, and they share the element S₁₁, so |S₁₂|² = |S₂₁|². Collector electrons with E < 0 find no propagating emitter state. Subtracting the two currents gives

J = (e/2πħ) ∫₀^∞ dE T(E) · 2∫ d²k_t/(2π)² [f(E+E_t−μ) − f(E+E_t−μ+eV)].  (3)

For the transverse sum, the angular integral and k_t dk_t = m dE_t/ħ² give

2 d²k_t/(2π)² → k_t dk_t/π = (m/πħ²) dE_t.  (4)

The remaining integral is elementary, because −θ ln(1 + e^{−(E+E_t−μ)/θ}) has the derivative f(E+E_t−μ) with respect to E_t. It vanishes at the upper limit, so

∫₀^∞ dE_t f(E+E_t−μ) = θ ln[1 + e^{(μ−E)/θ}].  (5)

Inserting (4) and (5) in (3) yields the Tsu-Esaki formula,

J = (em/2π²ħ³) ∫₀^∞ dE T(E) S(E),  (6)

S(E) = θ ln{[1 + e^{(μ−E)/θ}] / [1 + e^{(μ−eV−E)/θ}]}.  (7)

S has the dimension of energy. Multiplied by m/πħ², it is the difference between the areal densities that the two reservoirs offer at longitudinal energy E.

At zero temperature μ = E_F, and θ ln(1 + e^{x/θ}) tends to x for x > 0 and to zero for x < 0. If the collector states at E are empty, then

S(E) = E_F − E for 0 < E < E_F, and S(E) = 0 for E > E_F.  (8)

This has a geometrical meaning. Fixing k_z cuts the Fermi sphere in a disc of area π(k_F² − k_z²). With two spins the disc holds

2π(k_F² − k_z²)/(2π)² = m(E_F − E)/(πħ²)  (9)

electrons per unit area. The disc shrinks to a point at E = E_F and is largest at E = 0.

**3. One barrier**

Model each barrier as a delta function that makes ψ′ jump by Λψ. Let a wave arrive with wavevector k and leave with k′, with amplitudes r and t. Continuity and the jump condition are

1 + r = t,  ik′t − ik(1 − r) = Λt.  (10)

Put r = t − 1 into the second equation: t(ik′ + ik − Λ) = 2ik. Multiplication by −i gives t = 2k/(k + k′ + iΛ). The ratio of transmitted to incident flux is (k′/k)|t|², so

T_barrier = 4kk′/[(k + k′)² + Λ²],  r = t − 1 = (k − k′ − iΛ)/(k + k′ + iΛ).  (11)

The transmission vanishes in proportion to k as the incident wave becomes slow. This factor will decide the shape of the current peak.

**4. Two barriers and the resonance**

Let k₁, k₂, k₃ be the wavevectors in emitter, well and collector, w the well width, and T_L, T_R the barrier transmissions. Let r_L, r_R be the reflection amplitudes seen from inside the well. A wave crosses the well once, then makes any number of round trips, each multiplying it by r_L r_R e^{2ik₂w}. The geometric series is

t = t_L e^{ik₂w} t_R / (1 − r_L r_R e^{2ik₂w}).  (12)

The flux factors combine as k₃/k₁ = (k₂/k₁)(k₃/k₂). Writing r_L r_R e^{2ik₂w} = ρe^{iφ}, with ρ² = (1 − T_L)(1 − T_R), we obtain

T(E) = T_L T_R / [(1 − ρ)² + 4ρ sin²(φ/2)].  (13)

For T_L, T_R ≪ 1, 1 − ρ ≈ (T_L + T_R)/2. A resonance occurs at E_r, where φ is a multiple of 2π. Near it 4ρ sin²(φ/2) ≈ [φ′(E − E_r)]², with φ′ = dφ/dE. Division of numerator and denominator by φ′² gives

T(E) = Γ_LΓ_R / [(E − E_r)² + Γ²/4],  Γ_i = T_i/φ′,  Γ = Γ_L + Γ_R.  (14)

To find φ, take k = k₂ and k′ = k₁ in (11) and divide numerator and denominator by iΛ_L:

r_L = −[1 + i(k₂ − k₁)/Λ_L] / [1 − i(k₂ + k₁)/Λ_L].  (15)

To first order in k/Λ_L its phase is π + (k₂ − k₁)/Λ_L + (k₂ + k₁)/Λ_L = π + 2k₂/Λ_L, from which k₁ has cancelled. The collector barrier gives the corresponding result, so

φ = 2π + 2k₂ℓ,  ℓ = w + 1/Λ_L + 1/Λ_R.  (16)

The lowest level has k₂ℓ = π. Since E + eV/2 = ħ²k₂²/2m in the well,

E_r = E₀ − eV/2,  E₀ = ħ²π²/(2mℓ²),  (17)

φ′ = 2ℓ dk₂/dE = 2mℓ/(ħ²k₂).  (18)

The time ħφ′ = 2ℓ/(ħk₂/m) is that of one round trip. Hence Γ_i/ħ = T_i/(ħφ′) is the escape rate through barrier i: one attempt per round trip, succeeding with probability T_i. The next level, k₂ℓ = 2π, lies at 4E₀ − eV/2. This is at least 3E₀ as long as E_r ≥ 0, so for E₀ > E_F it receives no electrons at zero temperature.

**5. Current through the level**

Suppose that Γ is small compared with the distances of E_r from 0 and from E_F. The supply and the widths then vary little across the resonance and can be taken at E_r. With ∫dE/[(E − E_r)² + Γ²/4] = 2π/Γ, equation (6) becomes

J = (em/2π²ħ³)(2πΓ_LΓ_R/Γ) S(E_r) = (em/πħ³)(Γ_LΓ_R/Γ) S(E_r).  (19)

The collector does not feed the level at zero temperature, because

E_r − (E_F − eV) = E₀ − E_F + eV/2 > 0 when E₀ > E_F.  (20)

The same condition puts the level above the Fermi energy at V = 0. Thus (8) applies:

J = (em/πħ³) [Γ_LΓ_R/(Γ_L + Γ_R)] (E_F − E_r), 0 < E_r < E_F,  (21)

and J = 0 outside this window in the narrow-level limit. Equation (21) is the charge e times the disc density (9) times the rate Γ_LΓ_R/(ħΓ). By (17) the window runs from eV = 2(E₀ − E_F) to eV = 2E₀, a range of 2E_F.

The end of the window forces the current back to zero and so guarantees a region of negative differential resistance; Section 6 shows that this region can begin well inside the window. Tunnelling conserves both transverse momentum and total energy, so an electron must enter the level with longitudinal energy E_r. For E_r < 0 the emitter has no such electron, although its sea is still full.

**6. When the peak is a triangle**

The factor E_F − E_r grows linearly with V, but the bracket in (21) also depends on V. For strong barriers T_L ≈ 4k₁k₂/Λ_L² and T_R ≈ 4k₂k₃/Λ_R². Dividing by (18) gives

Γ_L = 2ħ²k₁k₂²/(mℓΛ_L²),  Γ_R = 2ħ²k₂²k₃/(mℓΛ_R²).  (22)

At resonance k₂ = π/ℓ is fixed, while k₁ ∝ √E_r and k₃ ∝ √(E_r + eV) = √(2E₀ − E_r). Γ_L therefore vanishes at the emitter edge, whereas Γ_R changes little if E_F ≪ 2E₀.

If Γ_L ≫ Γ_R, the collector barrier limits the current and the bracket tends to Γ_R:

J ≈ (em/πħ³) Γ_R (E_F − E₀ + eV/2).  (23)

This is the triangle: a linear rise with slope dJ/dV = e²mΓ_R/(2πħ³), followed by a sudden fall at eV = 2E₀. The condition Γ_L ≫ Γ_R must fail very close to the edge, where Γ_L → 0, so the apex is rounded. Let x = E_r/E_F and let c be Γ_R/Γ_L at E_r = E_F. With Γ_R constant, (21) is proportional to

g(x) = (1 − x)√x/(√x + c).  (24)

Setting the derivative of ln g to zero gives

−1/(1 − x) + c/[2x(√x + c)] = 0.  (25)

For c ≪ √x ≪ 1 this reduces to x ≈ (c/2)^{2/3}, so the maximum approaches the edge as c → 0.

If instead Γ_L ≪ Γ_R, the emitter barrier limits the current and the bracket tends to Γ_L:

J ∝ √E_r (E_F − E_r).  (26)

The derivative with respect to E_r is proportional to (E_F − E_r)/(2√E_r) − √E_r. It vanishes when E_F − E_r = 2E_r, that is, at E_r = E_F/3. The peak is rounded. Since dE_r/dV = −e/2, the differential conductance is negative for 0 < E_r < E_F/3, before the level has left the emitter band. A three-dimensional emitter feeding a two-dimensional level thus gives negative differential resistance in both limits, but a triangle only when the bracket in (21) is nearly constant.

**7. What the well charge does**

When the collector supplies nothing, the current leaving the well is J = e n_w Γ_R/ħ, where n_w is the areal electron density in the well. With (21),

n_w = ħJ/(eΓ_R) = [m(E_F − E_r)/(πħ²)] Γ_L/Γ.  (27)

The collector-limited well fills almost to the full disc density, so the condition for a triangle also maximizes the neglected charge. In a mean-field estimate, a thin charge sheet with capacitance C per area to the contacts raises the level by e²n_w/C. Put Γ_L/Γ ≈ 1 and β = e²m/(πħ²C). Then

E_F − E_r = (E_F − E₀ + eV/2) − β(E_F − E_r),  (28)

E_F − E_r = (E_F − E₀ + eV/2)/(1 + β).  (29)

With Γ_R constant, the rise stays linear but is stretched, and E_r reaches zero at eV = 2E₀ + 2βE_F. An empty well with E_r = E₀ − eV/2 < 0 is also consistent once eV > 2E₀. Between these two biases the estimate allows two states, and the current depends on the history of the bias. Equation (23) as a function of V thus requires β ≪ 1; as a function of E_r the triangle survives to the extent that Γ_R stays constant, although the extra bias needed for a given E_r raises k₃ and with it Γ_R. The example below omits this charging shift.

**8. Two devices with the same well**

Take m = 0.07 electron masses, E_F = 20 meV and w = 8 nm as round model parameters. The reference currents come from the full wave matching inserted in (6), without the Lorentzian approximation; the accompanying numerical check also tests (6) and (7) against sums and integrals over k.

The first device has Λ_L = 5 nm⁻¹ and Λ_R = 200 nm⁻¹. Equation (16) gives ℓ = 8 + 0.2 + 0.005 = 8.205 nm, hence E₀ = 79.79 meV. The onset is at 2(79.79 − 20) ≈ 119.6 mV and the cutoff at 2 × 79.79 ≈ 159.6 mV.

At E_r = 10 meV, Γ_L = 0.2087 meV and Γ_R = 0.000510 meV, so Γ_LΓ_R/Γ ≈ 0.000509 meV. The prefactor em/(2π²ħ³) is 1132.8 A cm⁻² meV⁻², and (19) gives

J = 2π × 1132.8 × 0.000509 × 10 ≈ 36.2 A/cm².  (30)

Wave matching gives 35.8 A/cm², about 1.2% less than the formula. The currents along the passage are:

E_r = 15 meV: matching 17.5, formula 17.8 A/cm²
E_r = 5 meV: matching 54.6, formula 55.1 A/cm²
E_r = 2 meV: matching 66.1, formula 66.7 A/cm²
E_r = −1 meV: matching 0.77, formula 0 A/cm²

Between E_r = 2 and 18 meV, at the sampled points, the current departs from a straight-sided triangle by at most 2.3% of the ideal apex, 75.0 A/cm². Part of this comes from Γ_R, which by (22) grows by the factor √(159.6/139.6) ≈ 1.07 from onset to cutoff.

The computed maximum is 72.3 A/cm², or 96% of the ideal apex, at E_r ≈ 0.16 meV in a scan with steps of 0.02 meV. For comparison, scaling Γ_L from 10 to 20 meV gives c ≈ 0.000510/(0.2087√2) ≈ 0.0017, and (25) then predicts E_r ≈ 20 × (0.00086)^{2/3} ≈ 0.18 meV. After the peak the current falls to a tenth within about 0.4 mV, compared with a rise over 40 mV. The small current that remains at negative E_r is off-resonant transmission of emitter electrons with E > 0.

The second device has Λ_L = 100 nm⁻¹ and Λ_R = 10 nm⁻¹. Now Γ_L = 0.000546 meV and Γ_R = 0.212 meV at E_r = 10 meV. The maximum, 41.7 A/cm², lies at E_r = 6.7 meV, in agreement with E_F/3. The fall to a tenth takes 13.5 mV, of which 13.4 mV lies inside the window; (26), which vanishes at E_r = 0, would place the whole fall there. At E_r = 5 meV this well holds 7.7 × 10⁸ electrons per cm², against 4.3 × 10¹¹ in the first device.

**9. Temperature**

At finite temperature (19) still holds for a level between the band edge and E_F, with S from (7), provided that Γ is small compared with E_r and with the larger of θ and E_F − E_r. For a level many θ above E_F the supply at E_r is exponentially small, and off-resonant transmission from the filled sea can exceed the resonant current. If the collector term is negligible, then

S(E_F) = θ ln 2,  S(0) = θ ln(1 + e^{E_F/θ}),  (31)

where μ is held at E_F. At 77 K, θ = 6.64 meV. The supply at the former onset rises from zero to 4.6 meV, while the supply at the band edge rises only from 20 to 20.3 meV. In the first device the current at E_r = E_F accordingly grows from 0.65 to 16.0 A/cm², and the peak changes only from 72.3 to 73.6 A/cm².

The fall to a tenth still takes about 0.4 mV, although a thermal energy θ corresponds to 2θ/e ≈ 13 mV of bias. Heating smears the Fermi edge, which sets the onset. The fall is set by the bottom of the emitter band, where the density of propagating states ends whatever their occupation. In the first device at zero temperature, about 0.3 mV of the 0.4 mV is the bias from the peak to the edge, a distance fixed through (25) by the ratio c of the partial widths; the rest lies beyond the edge, where (21) gives zero and only the finite width of the level leaves a current. Because the band bottom is fixed and Γ_R/Γ_L is small, the collector-limited fall stays sharp on heating in this ballistic model. In an emitter-limited device, where J ∝ √E_r S(E_r), the peak position and the length of the fall depend on the shape of S and therefore on temperature.

Numerical output

The program is published apart. Its output:

```
Mass 0.07 m_e; Fermi energy 20.0 meV; well 8.0 nm
hbar^2/2m = 0.54428 eV nm^2; kT at 77 K = 6.6353 meV
Current prefactor e m/(2 pi^2 hbar^3) = 1132.8 A/cm^2/meV^2
Supply test: E=5.0, mu_L=20.0, mu_R=12.0 meV, T=77 K
  thermal sum 1.952065e+11, formula 1.952065e+11 cm^-2
  zero-T disc 4.38650e+11, formula 4.38618e+11 cm^-2
Single barrier, Lambda=1 nm^-1, bias 8.0 mV, 77 K:
  k-space J 14564.52, supply J 14564.52 A/cm^2
Largest Lorentzian error / peak = 0.0046
Collector-limited: Lambda_L=5, Lambda_R=200 nm^-1
  effective width 8.2050 nm; E0 79.793 meV
  ideal onset 119.59 mV; cutoff 159.59 mV
  at E_r=10 meV: G_L=0.208666, G_R=0.000510 meV
  E_r(meV)  V(mV)  J_exact  J_formula (A/cm^2)
    20.0    119.59    0.64599    0.00000
    15.0    129.59   17.54248   17.80287
    10.0    139.59   35.76349   36.19883
     5.0    149.59   54.60890   55.13971
     2.0    155.59   66.10161   66.66812
    -1.0    161.59    0.77211    0.00000
    -5.0    169.59    0.19805    0.00000
  peak: E_r=0.16 meV, V=159.27 mV, J=72.3270 A/cm^2
  fall to 10% within 0.40 mV; J(-5 meV)/J_peak=0.00274
  well density at E_r=5 meV: 4.3248e+11 cm^-2
Emitter-limited: Lambda_L=100, Lambda_R=10 nm^-1
  effective width 8.1100 nm; E0 81.674 meV
  ideal onset 123.35 mV; cutoff 163.35 mV
  at E_r=10 meV: G_L=0.000546, G_R=0.212032 meV
  E_r(meV)  V(mV)  J_exact  J_formula (A/cm^2)
    20.0    123.35    0.77527    0.00000
    15.0    133.35   23.44969   23.72257
    10.0    143.35   38.29998   38.76330
     5.0    153.35   40.58848   41.14698
     2.0    159.35   30.68247   31.24934
    -1.0    165.35    0.83454    0.00000
    -5.0    173.35    0.21394    0.00000
  peak: E_r=6.70 meV, V=149.95 mV, J=41.6860 A/cm^2
  fall to 10% within 13.52 mV; J(-5 meV)/J_peak=0.00513
  well density at E_r=5 meV: 7.7002e+08 cm^-2
Ideal triangle apex 74.9611 A/cm^2; actual/ideal 0.9649
Largest departure from triangle, E_r=2 to 18 meV: 0.0232 of apex
Onset current: 0 K 0.6460, 77 K 15.9816 A/cm^2
77 K peak: E_r=0.18 meV, V=159.23 mV, J=73.5836 A/cm^2
77 K fall to 10% within 0.44 mV; J(-5 meV)/J_peak=0.00322
PASS
```
